\section*{Why Folded Remote Bands Put False States in k.p Gaps}

\section{The model and its remote-band terms}

\textbf{Q.} I calculated a 15 nm InAs-like quantum well with an eight-band k.p model and found levels inside the gap. There are no defects in the model. Where should I look first?

\textbf{A.} Look at the bulk bands at large wavevector, before the well is added. Take the growth axis as $z$, set the in-plane wavevector to zero, and omit inversion-asymmetry and linear-$k$ valence terms. I use atomic units in the algebra and put the energy zero at the valence edge of the well material.

The basis has one conduction orbital $S$ and three valence orbitals $X,Y,Z$, each with two spins. Along $z$, momentum couples $S$ to $Z$ and to no other valence orbital. The spin-orbit term is $(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)$, with
\[
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\]
Acting on $Z\!\uparrow$, which has $L_z=0$, it gives $\sqrt2$ times the state with $L_z=1$ and spin down. That state has $L_z\sigma_z=-1$; call it $\mathcal X$. The set $\{S\!\uparrow,Z\!\uparrow,\mathcal X\}$ is therefore closed. After the factor $i$ in the momentum coupling is absorbed into the phase of $S$, its matrix is
\begin{equation}
H=\begin{pmatrix}
E_g+\tfrac12Ak^2&Pk&0\\
Pk&Lk^2-\tfrac{\Delta}{3}&\tfrac{\sqrt2\Delta}{3}\\
0&\tfrac{\sqrt2\Delta}{3}&Mk^2-\tfrac{2\Delta}{3}
\end{pmatrix}.
\label{eq:block}
\end{equation}
The opposite spin gives an equal block. The two remaining states are heavy holes with energy $Mk^2$. The coefficients $A,L,M$ contain the bare kinetic energy and the second-order effect of all bands outside the eight.

\textbf{Q.} How do I get those coefficients from effective masses?

\textbf{A.} Subtract what the eight bands already do among themselves. At $k=0$ the valence part of \eqref{eq:block} has trace $-\Delta$ and determinant zero, so its eigenvalues are $0$ and $-\Delta$. Their eigenvectors are $(\sqrt2,1)/\sqrt3$ and $(1,-\sqrt2)/\sqrt3$, with $Z$ weights $2/3$ and $1/3$. Second-order perturbation theory gives the conduction energy
\[
E=E_g+\frac{Ak^2}{2}+P^2k^2\left[\frac{2/3}{E_g}+\frac{1/3}{E_g+\Delta}\right].
\]
Setting this equal to $E_g+k^2/(2m)$ and defining $E_p=2P^2$,
\begin{equation}
A=\frac1m-\frac{E_p}{3}\left[\frac2{E_g}+\frac1{E_g+\Delta}\right].
\label{eq:A}
\end{equation}

For the valence band, the inverse masses along $z$ are $\gamma_1-2\gamma_2$ (heavy) and $\gamma_1+2\gamma_2$ (light). The coupling to $S$ supplies nothing to the first and $2E_p/(3E_g)$ to the second. The remaining parameters therefore obey
\begin{align}
\gamma_1'-2\gamma_2'&=\gamma_1-2\gamma_2,\nonumber\\
\gamma_1'+2\gamma_2'&=\gamma_1+2\gamma_2-\frac{2E_p}{3E_g}.\nonumber
\end{align}
Adding and subtracting gives $\gamma_1'=\gamma_1-E_p/(3E_g)$ and $\gamma_2'=\gamma_2-E_p/(6E_g)$. The heavy hole fixes $M=-(\gamma_1'-2\gamma_2')/2$. The light hole is two thirds $Z$ and one third $\mathcal X$, so $(2L+M)/3=-(\gamma_1'+2\gamma_2')/2$, and hence $L=-(\gamma_1'+4\gamma_2')/2$.

\textbf{Q.} What do they come to for my well?

\textbf{A.} Take rough InAs-like values: $E_g=0.42$ eV, $\Delta=0.39$ eV, $E_p=21.5$ eV, $m=0.026$, $\gamma_1=20$ and $\gamma_2=8.5$. Then
\[
A=38.46-\frac{21.5}{3}\left(\frac2{0.42}+\frac1{0.81}\right)
\simeq38.46-42.97=-4.51,
\]
with $L=-1.40$ and $M=-1.50$. The conduction coefficient is negative although the electron mass is positive. It is a small difference of large numbers, so a modest change in $E_p$ can change its sign.

\section{What goes wrong at large wavevector}

\textbf{Q.} Why is a negative $A$ harmful, if the mass comes out right?

\textbf{A.} The mass tests small $k$. At large $k$ the $k^2$ terms in \eqref{eq:block} overwhelm the coupling $Pk$. Let $c$ be the smallest of $|A|/2,|L|,|M|$. When all three coefficients are negative, the highest eigenvalue satisfies
\[
\lambda_{\max}(k)\le E_g-ck^2+P|k|+\frac{\sqrt2\Delta}{3},
\]
because the diagonal entries do not exceed $E_g-ck^2$ and the last two terms bound the off-diagonal part. At $k=0$ this eigenvalue is $E_g$; at large $k$ it tends to $-\infty$. It is continuous, so it passes through every energy in the gap at some real $k$. These are propagating bulk solutions, present without any interface.

\textbf{Q.} Can I estimate where the crossing lies?

\textbf{A.} At large $k$, neglect the spin-orbit entries beside $|L|k^2$. With $x=k^2$, the $S$--$Z$ determinant vanishes when
\[
\left(E_g-E-\tfrac12|A|x\right)\left(-|L|x-E\right)=P^2x .
\]
Dividing by the second bracket and rearranging,
\[
\tfrac12|A|x=E_g-E+\frac{P^2x}{|L|x+E}.
\]
At the two gap edges this gives
\begin{align}
E=0:&\quad k^2=\frac{2}{|A|}\left(E_g+\frac{P^2}{|L|}\right),\label{eq:bottom}\\
E=E_g:&\quad k^2=\frac1{|L|}\left(\frac{2P^2}{|A|}-E_g\right).\label{eq:top}
\end{align}
For $E=0$, the numbers in atomic units are $E_g=0.0154$ and $P^2=0.395$. Thus $k^2=(2/4.513)(0.0154+0.281)=0.131$, or $k=0.685$ \AA$^{-1}$. Diagonalizing \eqref{eq:block} gives 0.677 \AA$^{-1}$. For $E=E_g$ the estimate is 0.637 and the eigenvalue crossing 0.628 \AA$^{-1}$. The estimates are high by about 1\% of the crossing wavevector.

The zone edge along this axis is at $2\pi/a=1.04$ \AA$^{-1}$ for $a=6.06$ \AA, so the false crossing lies inside the zone. As $A$ approaches zero from below, both estimates move to infinity as $|A|^{-1/2}$.

\textbf{Q.} A remote band really does push the conduction band down. Why call the result false?

\textbf{A.} The push is real, but its quadratic form is a small-$k$ result. Add one upper band $R$ at energy $E_r$, with bare kinetic energy $k^2/2$ and coupling $P'k$ to $S$. Its amplitude obeys
\[
(E_r+\tfrac12k^2-E)r+P'k\,s=0 .
\]
Solving for $r$ and inserting it into the $S$ equation adds to the $S$ energy
\begin{equation}
\Sigma(E,k)=-\frac{P'^2k^2}{E_r-E+k^2/2}.
\label{eq:sigma}
\end{equation}
Folding replaces the denominator by $E_r-E_g$. With the bare $k^2/2$ this yields
\[
A=1-\frac{2P'^2}{E_r-E_g}.
\]
The error made by folding follows by subtraction:
\begin{equation}
\Sigma+\frac{P'^2k^2}{E_r-E_g}
=-\frac{P'^2k^2\,(E-E_g-k^2/2)}{(E_r-E_g)(E_r-E+k^2/2)}.
\label{eq:error}
\end{equation}
Near the edge $E-E_g=k^2/(2m)$, so the error starts at $k^4$. At large $k$ and fixed $E$, \eqref{eq:sigma} saturates at $-2P'^2$, while its folded form grows without limit.

\textbf{Q.} Does keeping that band change the dispersion enough?

\textbf{A.} Put $E_r$ at 4.0 eV, a rough value, and choose $P'=0.602$ to reproduce the same $A$. Keep $P,L,M$ fixed. The conduction energies are
\begin{center}
\begin{tabular}{ccc}
$k$ (\AA$^{-1}$)&folded (eV)&explicit $R$ (eV)\\
0.03&0.523&0.523\\
0.20&1.410&1.299\\
0.40&1.547&1.381\\
0.60&0.630&1.145\\
0.70&$-0.216$&1.005
\end{tabular}
\end{center}
Both models have inverse mass 38.46. When $k$ is doubled from 0.004 to 0.008 \AA$^{-1}$, their difference grows by a factor of 15.5, close to the 16 expected from $k^4$.

The sign of the difference follows \eqref{eq:error}. At moderate $k$ the band energy has risen above $E_g$ by more than $k^2/2$, and the explicit band lies lower. At 0.60 \AA$^{-1}$ the inequality is reversed, and the folded repulsion is too strong. Equating $P'k$ to half the band separation gives a scale for the failure of folding, $k=(E_r-E_g)/(2P')=0.21$ \AA$^{-1}$, well below the gap crossing.

On a scan up to 5 \AA$^{-1}$, the explicit-band conduction minimum stays at 0.42 eV. This is a numerical result for these parameters, not a guarantee: with $P'$ refitted to the same mass, the conduction band already dips just into the gap for $E_r=4.5$ eV (0.41 eV near 1.18 \AA$^{-1}$), and for $E_r=6$ eV it again falls through the gap. Nor is this model a complete crystal: it has one remote conduction band and no lattice periodicity. Its coupling, $2P'^2=19.7$ eV, is a fit that makes this one band carry all the remote repulsion. It isolates the effect of folding that band.

\section{What the well does}

\textbf{Q.} So does my abrupt interface create the gap levels?

\textbf{A.} It does not create them. A finite length, of the well or of the computational cell, turns bulk solutions into discrete levels, and abruptness governs how strongly the physical electron couples to them.

For the calculation, put the 15 nm well in a 45 nm periodic cell. The barriers raise the conduction edge by 1.3 eV and lower the valence edge by 0.2 eV; $R$ moves with the conduction edge. The coefficients are the same in both materials. In a length $\ell$, standing waves are spaced by $\pi/\ell$, so a wavevector interval $\Delta k$ supplies about $\ell\Delta k/\pi$ levels. The well gives $150(0.677-0.628)/\pi\simeq2.3$. With the barriers' own crossings the total is 6.3 per spin block. With plane waves up to 1.0 \AA$^{-1}$, diagonalization finds six. The explicit-band model, with the same cell, offsets and cutoff, finds none.

\textbf{Q.} Are these six levels bound in the well?

\textbf{A.} No. The barriers also have $A<0$ and carry real-$k$ solutions at gap energies. The six levels have weights of 0.35 to 0.40 in the well, close to its one-third share of the cell, so here it is the finite cell that makes them discrete. Change the barrier coefficient alone to $A=+1$, with kinetic term $\tfrac12kA(z)k$. Waves at gap energies then decay in the barrier, so any gap level is confined to the well. Matching the envelopes and their fluxes at the interfaces gives two such levels, in line with the estimate of 2.3. Plane waves need care here, because $A(z)$ jumps and changes sign. With the cutoff at 1.0 \AA$^{-1}$ they give four gap levels, with mean weight 0.985 in the well, but that count is not converged: at 1.5 \AA$^{-1}$ it has fallen to two. It stays at two for cutoffs of 2.0, 2.5 and 3.0 \AA$^{-1}$, but the energies still move by tens of meV.

\textbf{Q.} Then what would a smoother interface buy me?

\textbf{A.} The Fourier transform of a square well of width $W$ is
\[
\int_{-W/2}^{W/2}e^{-iqz}\,dz=\frac{2\sin(qW/2)}{q}.
\]
An abrupt edge thus supplies large wavevector transfers with an amplitude that falls only as $1/q$. Convolution with a Gaussian of standard deviation $\sigma$ multiplies it by $e^{-q^2\sigma^2/2}$.

I formed the first electron state from waves below 0.55 \AA$^{-1}$, then summed in quadrature its couplings to the folded conduction branch between 0.55 and 0.80 \AA$^{-1}$. The result is 11 meV for an abrupt edge, 1.8 meV for $\sigma=3$ \AA\ and 0.06 meV for $\sigma=6$ \AA. All three cases still have six gap levels. Smoothing hides the defect from the physical state without repairing the bulk band.

Even for the abrupt edge, one eigenstate of the full calculation carries 98.8\% of the low-$k$ electron state. The physical level can therefore look healthy while false levels sit below it. The 11 meV is a summed coupling, not an energy shift or a linewidth. It also depends on where the waves are divided: moving the division from 0.55 to 0.45 or 0.60 \AA$^{-1}$ changes it to 14 or 9 meV.

\section{Remedies and their limits}

\textbf{Q.} Is there a condition that guarantees a clean gap, even with abrupt interfaces?

\textbf{A.} Yes, for this block. Require $A(z)\ge0$ and $L,M\le0$, and let the barriers raise the conduction edge and lower the valence edge. Write
\[
H=\begin{pmatrix}a&C\\C^\dagger&b\end{pmatrix},\qquad a\ge E_g,\quad b\le0,
\]
where $a$ acts on the conduction envelope $u$ and $b$ on the valence envelopes $v$. The bound on $b$ holds because its spin-orbit part has eigenvalues $0$ and $-\Delta$. For $0<E<E_g$, take $\psi=(u,v)$ and $\phi=(u,-v)$:
\begin{align}
\langle\phi,(H-E)\psi\rangle={}&\langle u,(a-E)u\rangle+\langle v,(E-b)v\rangle\nonumber\\
&+\langle u,Cv\rangle-\langle v,C^\dagger u\rangle.\nonumber
\end{align}
The last two terms are a number minus its complex conjugate, hence imaginary. The real part is at least $(E_g-E)\|u\|^2+E\|v\|^2$. Since $\|\phi\|=\|\psi\|$, the Cauchy--Schwarz inequality gives
\begin{equation}
\|(H-E)\psi\|\ge\min(E_g-E,E)\,\|\psi\|.
\label{eq:clean}
\end{equation}
No state can have energy $E$ in the gap. The strength and abruptness of $C$ do not matter.

The valence condition is needed too. If $A$ and $L$ are both positive, two diagonal entries of \eqref{eq:block} tend to $+\infty$ faster than their coupling. The second-highest eigenvalue then rises from the valence edge through the gap. Here $L=-(\gamma_1+4\gamma_2-E_p/E_g)/2$, so $L\le0$ requires $E_p\le54\times0.42\simeq22.7$ eV.

\textbf{Q.} Which remedy should I use for this well?

\textbf{A.} Three remedies clear the gap here, and they nearly agree on the first electron level above the well's conduction edge:
\begin{itemize}
\item The explicit remote band gives 42 meV, at the price of more parameters. The bulk gap must be checked again whenever they change.
\item The folded model cut off at 0.55 \AA$^{-1}$ also gives 42 meV. The cutoff must lie below the false crossing yet resolve the envelope, whose scale is $\pi/W=0.02$ \AA$^{-1}$.
\item Lowering $E_p$ to 19.24 eV makes $A=0$ and gives 41 meV. The parameters $\gamma_1'$ and $\gamma_2'$ must be recomputed; $L$ becomes $-4.09$. The electron, heavy-hole and light-hole edge masses are kept, but $P$, the split-off mass and the dispersion away from the edges change.
\end{itemize}
A cutoff of 0.65 \AA$^{-1}$ also shows no gap levels, although the bulk crossing begins at 0.628. The largest wavevector on this cell's grid is then 0.642 \AA$^{-1}$. It reaches only 0.014 \AA$^{-1}$ into the well's false range, which is 0.049 \AA$^{-1}$ wide. I would not rely on that margin. What counts is the largest wavevector kept. A 75 nm cell reaches 0.645 \AA$^{-1}$ and shows none, but a 60 nm cell reaches 0.649 \AA$^{-1}$ and already gives two gap levels at the same cutoff; in the present cell all six are there at 0.75 \AA$^{-1}$.

\textbf{Q.} How close is all this to a real InAs channel?

\textbf{A.} The well width and band parameters are in the range of InAs-channel transistors, but the barrier is idealized. With AlSb, the barrier's valence edge lies above that of InAs, so the offset condition behind \eqref{eq:clean} fails and genuine hole states may enter the InAs gap. Strain and interface changes in $P$ are also omitted, and I have not sized them.

For a rough sheet density of $10^{12}$ cm$^{-2}$ and relative permittivity 15, uniform charge in the well, compensated equally on both sides, gives an edge field of 0.060 MV/cm and a centre-to-edge bending of 23 meV. To first order this lowers the level by about 5 meV relative to the band edge at the well centre. A device calculation that needs levels to a few meV should therefore include self-consistent electrostatics. The parabolic Fermi energy is 92 meV; nonparabolicity lowers it to roughly 66 meV. These are zero-temperature values for one subband. The second subband, 140 meV above the edge, lies only about 30 meV above this Fermi level and takes some electrons at 300 K. Against a thermal energy of 26 meV, the electrons are still moderately degenerate. Their in-plane Fermi wavevector, 0.025 \AA$^{-1}$, is about 4\% of the false crossing wavevector. A rough thermal gap reduction of 0.06 eV, with $P,A,L,M$ held fixed, raises the level from 42 to 46 meV above the moved edge.

\section*{Computed values}
\begin{verbatim}
Eg, Delta, Ep: 0.42, 0.39, 21.5 eV
electron mass: 0.026 m_e; gamma1, gamma2: 20.0, 8.5
well, cell: 15.0, 45.0 nm
edge offsets, conduction and valence: 1.3, -0.2 eV
remote band above valence edge: 4.0 eV
folded A, L, M: -4.513, -1.405, -1.500 (atomic units)
P, remote P': 0.6285, 0.6022 (atomic units)
1/m, folded and explicit: 38.457, 38.457
folding error ratio when k is doubled: 15.50
folding breakdown scale: 0.2064 1/angstrom
k (1/angstrom), folded E (eV), explicit-band E (eV):
  0.03  0.5234  0.5229
  0.10  0.9520  0.9323
  0.20  1.4103  1.2988
  0.40  1.5465  1.3810
  0.60  0.6304  1.1446
  0.70  -0.2162  1.0048
crossing at E=Eg: 0.6279 1/angstrom
estimate at E=Eg: 0.6370 1/angstrom
crossing at E=0: 0.6771 1/angstrom
estimate at E=0: 0.6852 1/angstrom
zone edge 2 pi/a: 1.0368 1/angstrom
explicit-band conduction minimum: 0.4200 eV
gap states per spin, cutoff 0.55 1/angstrom: 0
gap states per spin, cutoff 0.65 1/angstrom: 0
gap states per spin, cutoff 0.75 1/angstrom: 6
gap states per spin, cutoff 1.00 1/angstrom: 6
phase-space count at full cutoff: 6.31
gap states, explicit band and A=0: 0, 0
Ep that gives A=0: 19.242 eV
A=0 model L, M: -4.093, -1.500 (atomic units)
first electron level above Eg, explicit band: 0.0419 eV
first electron level above Eg, cutoff 0.55: 0.0417 eV
first electron level above Eg, A=0: 0.0407 eV
gap states with A=+1 in barrier: 4
their mean weight in the well: 0.985
sigma 0 angstrom: coupling 10.954 meV; gap states 6
sigma 3 angstrom: coupling 1.795 meV; gap states 6
sigma 6 angstrom: coupling 0.061 meV; gap states 6
largest share of low-k state in one full eigenstate: 0.988
sheet density: 1.0e+12 cm^-2; permittivity: 15.0
in-plane Fermi wavevector: 0.0251 1/angstrom
parabolic Fermi energy: 0.0921 eV
thermal energy at 300 K: 0.0259 eV
well-edge field: 0.0603 MV/cm
centre-to-edge electrostatic bending: 0.0226 eV
level above edge with gap 0.36 eV: 0.0462 eV
\end{verbatim}
